# Density test of the compensation mechanism

When a host cation is replaced by a cation of lower charge, the crystal can restore neutrality by leaving anion sites empty or by taking up extra cations between the regular sites. At the same chemical composition and the same cell volume, these two mechanisms put different numbers of atoms into the unit cell. Their densities therefore differ, and the ratio follows from counting alone. The derivation treats ZrO$_2$ containing CaO and then extends the counting to vacancy, interstitial and antisite models of a binary compound.

## Premises and conventions

1. The solid is a single homogeneous phase with the fluorite arrangement. Its conventional cubic cell has 4 cation sites and 8 anion sites.
2. The cell volume $V$ is measured, and the same value enters every model. The number of cells in a specimen is its volume divided by $V$, and this volume contains no pores.
3. The mole fraction of CaO in the mixture of CaO and ZrO$_2$ is $x$, with $0<x<1$. Each of the two oxides brings one cation per formula unit, so $x$ is also the fraction of cations that are Ca.
4. The ions carry the formal charges Zr$^{4+}$, Ca$^{2+}$ and O$^{2-}$. Electrons and holes do not enter the charge balance.
5. The mass of the solid is the sum of the masses of its nuclei and electrons, with the mass equivalent of the bonding energy left out.

The symbol $N_i$ denotes the mean number of atoms of element $i$ per cell. It need not be an integer, because it is an average over many cells.

## From cell content to density

A specimen of volume $V_s$ contains $V_s/V$ cells. An ion of charge number $z_i$ has the mass $m_i-z_i m_e$, where $m_i$ is the mass of the neutral atom and $m_e$ that of the electron. The mass per cell is therefore

$$
\sum_i N_i(m_i-z_i m_e)=\sum_i N_i m_i-m_e\sum_i N_i z_i=\sum_i N_i m_i ,
$$

since charge balance makes the sum $\sum_i N_i z_i$ vanish. Multiplication by the number of cells and division by $V_s$ give

$$
\rho=\frac{1}{V}\sum_i N_i m_i .
$$

The remaining task is to find the $N_i$. Three unknowns, $N_{\rm Zr}$, $N_{\rm Ca}$ and $N_{\rm O}$, require three conditions.

## Composition and charge balance

Let $N_c=N_{\rm Zr}+N_{\rm Ca}$ be the number of cations per cell. The composition gives

$$
N_{\rm Zr}=(1-x)N_c,\qquad N_{\rm Ca}=xN_c .
$$

Charge balance requires $4N_{\rm Zr}+2N_{\rm Ca}=2N_{\rm O}$. Inserting the two cation numbers gives

$$
N_{\rm O}=2(1-x)N_c+xN_c=(2-x)N_c .
$$

The material thus has the formula Zr$_{1-x}$Ca$_x$O$_{2-x}$ whatever its defects are. One formula unit has the mass

$$
M=(1-x)m_{\rm Zr}+x\,m_{\rm Ca}+(2-x)m_{\rm O},
$$

and the cell contains $N_c$ formula units. Hence

$$
\rho=\frac{N_c M}{V}.
$$

The compensation mechanism enters through $N_c$, which the third condition, the site balance, determines.

## Site balance in the two models

**Anion vacancies.** In Kröger–Vink notation, where a prime marks one negative and a dot one positive effective charge, the incorporation reaction is

$$
\mathrm{CaO}\rightarrow \mathrm{Ca}_{\rm Zr}''+\mathrm{O}_{\rm O}^{\times}+\mathrm{V}_{\rm O}^{\bullet\bullet}.
$$

It creates one cation site and two anion sites, as the fluorite structure demands, and leaves one anion site empty. All cation sites are filled and there are no interstitial cations, so $N_c=4$. The cell content is

$$
N_{\rm Zr}=4(1-x),\qquad N_{\rm Ca}=4x,\qquad N_{\rm O}=4(2-x),
$$

which leaves $8-4(2-x)=4x$ oxygen vacancies per cell. The density is

$$
\rho_v=\frac{4M}{V}.
$$

**Cation interstitials.** The corresponding reaction is

$$
2\,\mathrm{CaO}\rightarrow \mathrm{Ca}_{\rm Zr}''+\mathrm{Ca}_i^{\bullet\bullet}+2\,\mathrm{O}_{\rm O}^{\times}.
$$

It also creates one cation site and two anion sites, and it fills them all. Now the anion sublattice is complete, so $N_{\rm O}=8$, and the relation $N_{\rm O}=(2-x)N_c$ gives $N_c=8/(2-x)$. The cell content is

$$
N_{\rm Zr}=\frac{8(1-x)}{2-x},\qquad N_{\rm Ca}=\frac{8x}{2-x},\qquad N_{\rm O}=8 .
$$

The 4 regular cation sites are filled, so the number of interstitial cations per cell is

$$
\frac{8}{2-x}-4=\frac{4x}{2-x}.
$$

This is half of $N_{\rm Ca}$, in agreement with the reaction, which places one of every two Ca ions on an interstitial site. The density is

$$
\rho_i=\frac{8M}{(2-x)V}.
$$

## The density ratio

Division of the two densities removes both $M$ and $V$:

$$
\boxed{\;\frac{\rho_i}{\rho_v}=\frac{2}{2-x}\;}
$$

The relative excess of the interstitial model over the vacancy model is

$$
\frac{\rho_i-\rho_v}{\rho_v}=\frac{x}{2-x}.
$$

Its derivative with respect to $x$ is $2/(2-x)^2>0$, so the contrast between the models grows with the CaO content.

The sign of the change in cell mass on doping need not distinguish the models. Differentiation of the two cell masses $\mathcal M_v=4M$ and $\mathcal M_i=8M/(2-x)$ gives

$$
\frac{d\mathcal M_v}{dx}=4(m_{\rm Ca}-m_{\rm Zr}-m_{\rm O}),\qquad
\frac{d\mathcal M_i}{dx}=\frac{8(2m_{\rm Ca}-m_{\rm Zr})}{(2-x)^2}.
$$

The first bracket describes the exchange of one Zr and one O for one Ca. The second describes the exchange of one Zr for two Ca. Both brackets are negative if $2m_{\rm Ca}<m_{\rm Zr}$, and the test then rests on the size of the change.

## Mixed compensation

Let $u$ be the number of interstitial cations minus the number of cation vacancies per cell, and let $w$ be the number of oxygen vacancies minus the number of oxygen interstitials. Then $N_c=4+u$ and $N_{\rm O}=8-w$. The relation $N_{\rm O}=(2-x)N_c$ becomes

$$
8-w=(2-x)(4+u)\quad\Longrightarrow\quad w+(2-x)u=4x .
$$

Define the interstitial share $f$ of the compensation by

$$
u=f\,\frac{4x}{2-x},\qquad\text{so that}\qquad w=4x(1-f).
$$

The value $f=0$ is the vacancy model and $f=1$ is the interstitial model. If $u$ and $w$ are both non-negative, $f$ lies between 0 and 1. The density is

$$
\rho=\frac{(4+u)M}{V}=\rho_v\left(1+\frac{u}{4}\right)=\rho_v\left(1+\frac{f x}{2-x}\right),
$$

which is solved for the share:

$$
f=\frac{2-x}{x}\left(\frac{\rho}{\rho_v}-1\right)=\frac{\rho-\rho_v}{\rho_i-\rho_v}.
$$

Two limits of the test follow from this form. First, the density depends on the net number $u$. A cation Frenkel pair adds one interstitial and one vacancy, leaves $u$ unchanged and does not alter $\rho$ at given $V$. Second, the elements enter through $N_{\rm Zr}$ and $N_{\rm Ca}$ without regard to their sites, so the density does not tell whether the interstitial cations are Ca or Zr.

## Uncertainty and pores

For a cubic cell of edge $a$, $V=a^3$ and $\rho_v=4M/a^3$. The share is then

$$
f=\frac{2-x}{x}\left(\frac{\rho a^3}{4M}-1\right).
$$

Let $\rho$ and $a$ have small independent standard uncertainties $\sigma_\rho$ and $\sigma_a$, and take $x$ and the atomic masses as known. The derivatives are

$$
\frac{\partial f}{\partial\rho}=\frac{2-x}{x}\,\frac{1}{\rho_v},\qquad
\frac{\partial f}{\partial a}=\frac{2-x}{x}\,\frac{3\rho}{\rho_v a}.
$$

To first order, the squared contributions add:

$$
\sigma_f=\frac{2-x}{x}\,\frac{\rho}{\rho_v}
\sqrt{\left(\frac{\sigma_\rho}{\rho}\right)^2+\left(\frac{3\sigma_a}{a}\right)^2}.
$$

The prefactor $(2-x)/x$ grows as $x$ falls, so a lightly doped crystal demands a more accurate density.

Pores violate the second premise. If a volume fraction $p$ of the specimen is empty, its apparent density is $(1-p)\rho$. An interstitial crystal then imitates a pore-free vacancy crystal when $(1-p)\rho_i=\rho_v$, which gives

$$
p=1-\frac{2-x}{2}=\frac{x}{2}.
$$

The pore volume must therefore be excluded from the measured volume, or known well compared with $x/2$.

## Vacancy, interstitial and antisite models

The step that removed the atomic masses holds for any set of models with a common composition and a common $V$: the density ratio equals the ratio of formula units per cell. Consider a compound AB with $n$ sites of each kind per cell and the composition A$_{1-\delta}$B$_{1+\delta}$, where $0<\delta<1$. Let all defects be neutral, so that charge balance is satisfied without a further condition. The composition requires

$$
(1+\delta)N_{\rm A}=(1-\delta)N_{\rm B}.
$$

The excess of B can be accommodated in three ways, each with its own site balance:

| Model | Site balance | Atoms per cell, $N_{\rm A}+N_{\rm B}$ |
|---|---|---|
| Vacancies on A sites | $N_{\rm B}=n$ | $2n/(1+\delta)$ |
| B atoms on A sites (antisites) | $N_{\rm A}+N_{\rm B}=2n$ | $2n$ |
| B interstitials | $N_{\rm A}=n$ | $2n/(1-\delta)$ |

In the first row, $N_{\rm A}=n(1-\delta)/(1+\delta)$. In the third row, $N_{\rm B}=n(1+\delta)/(1-\delta)$. Adding the number of the complete species gives the totals shown. A formula unit contains two atoms in every model, so the densities are in the ratio of these totals:

$$
\rho_{\rm vac}:\rho_{\rm anti}:\rho_{\rm int}=\frac{1}{1+\delta}:1:\frac{1}{1-\delta}.
$$

At given composition and cell volume, the vacancy model has the lowest density, the antisite model the middle one and the interstitial model the highest.

## Numerical illustration: ZrO$_2$ with 15 mol percent CaO

Here $x=$ 0.15. The atomic masses are 91.224 amu for Zr, 40.078 amu for Ca and 15.999 amu for O. The model crystal has an assumed cubic cell edge of 0.51 nm with an assumed standard uncertainty of 0.0005 nm. Its assumed pore-free density reading is 5.68 g/cm³ with an assumed standard uncertainty of 0.05 g/cm³.

One formula unit has the mass $M=$ 113.15 amu, and the cell volume is 0.1327 nm³. The two models give:

| Quantity | Anion vacancies | Cation interstitials |
|---|---|---|
| Zr per cell | 3.40 | 3.68 |
| Ca per cell | 0.600 | 0.649 |
| O per cell | 7.40 | 8 |
| Compensating defects per cell | 0.600 | 0.324 |
| Mass per cell (amu) | 452.6 | 489.3 |
| Density (g/cm³) | 5.67 | 6.13 |

The density ratio is $2/(2-x)=$ 1.081, a difference of 8.11 percent relative to the vacancy model. With these atomic masses $2m_{\rm Ca}<m_{\rm Zr}$, so the cell mass falls with $x$ in both models. At this composition the slope $d\mathcal M/dx$ is −269 amu for vacancies and −25.9 amu for interstitials.

The assumed reading corresponds to an interstitial share

$$
f=\frac{2-x}{x}\left(\frac{\rho}{\rho_v}-1\right)
$$

of 0.031, with a standard uncertainty $\sigma_f$ of 0.11. The vacancy value $f=0$ lies within one standard uncertainty of the result, whereas the interstitial value $f=1$ lies more than five standard uncertainties away. For this model crystal, the density supports compensation by oxygen vacancies and rejects compensation by cation interstitials alone.